# Flat-band voltage of a Ni/Al₂O₃/GaN stack: margin comments

$$V_{fb}=\frac{\phi_m-\phi_s}{q}+\Delta-\frac{Q_f\,EOT}{\varepsilon_{ox}}-\frac{Q_i\,EOT_{hk}}{\varepsilon_{ox}}-\frac{\rho\,t_{hk}^2}{2\varepsilon_{hk}},\qquad \Delta=\frac{Np}{\varepsilon_0k_d}$$

From gate to semiconductor the stack is Ni, an Al₂O₃ film (thickness $t_{hk}$), a thin dipole gap ($d$), an interlayer ($t_i$) and GaN. $Q_f$ is the sheet charge at the GaN surface, $Q_i$ the net sheet charge at the lower face of the film, and $\rho$ a uniform charge density in the film. All layers are linear dielectrics, uniform in the plane.

**On "$\phi_m-\phi_s$".** Work functions are energies, $q>0$ is the elementary charge, and $V_{fb}$ is the voltage of the gate relative to the GaN bulk. At flat band the field in the GaN is zero. The local vacuum level lies $\phi_m$ above the Fermi level at the gate and $\phi_s$ above it at the GaN surface. The Fermi levels differ by $qV_{fb}$, so

$$V_{fb}=\frac{\phi_m-\phi_s}{q}+\psi_{gate}-\psi_S ,$$

where $\psi$ is the electrostatic potential and $S$ the GaN surface. Everything after the first term is the potential drop across the stack. If the GaN keeps a uniform polarization at zero field, its bound surface charge is counted in $Q_f$.

**On "EOT".** With $\varepsilon_{ox}=k_{ox}\varepsilon_0$,

$$EOT=k_{ox}\left(\frac{t_{hk}}{k_{hk}}+\frac{d}{k_d}+\frac{t_i}{k_i}\right),\qquad EOT_{hk}=\frac{k_{ox}t_{hk}}{k_{hk}} .$$

The dipole gap contributes to EOT like any other layer. The reference constant $k_{ox}$ cancels from $EOT/\varepsilon_{ox}$, so its choice does not affect $V_{fb}$.

**On the smallest model.** Three nodes suffice: A (lower face of the film), B (upper face of the interlayer) and S. Ground the gate, $\psi_{gate}=0$, and put $c_1=\varepsilon_0k_{hk}/t_{hk}$, $c_2=\varepsilon_0k_d/d$, $c_3=\varepsilon_0k_i/t_i$. The dipole layer is a sheet $+\sigma$ at A and a sheet $-\sigma$ at B. Gauss's law at the nodes, with no field beyond S, reads

$$\begin{pmatrix}c_1+c_2&-c_2&0\\-c_2&c_2+c_3&-c_3\\0&-c_3&c_3\end{pmatrix}\begin{pmatrix}\psi_A\\\psi_B\\\psi_S\end{pmatrix}=\begin{pmatrix}Q_i+\rho t_{hk}/2+\sigma\\-\sigma\\Q_f\end{pmatrix}.$$

**On the half in $\rho t_{hk}/2$.** Let $E_0$ be the field at the gate face, positive toward the GaN. Then $E(x)=E_0+\rho x/\varepsilon_{hk}$, and integration gives $-\psi_A=E_0t_{hk}+\rho t_{hk}^2/(2\varepsilon_{hk})$. Eliminating $E_0$ gives

$$\varepsilon_{hk}E(t_{hk})=-c_1\psi_A+\tfrac12\rho t_{hk}.$$

Gauss's law at A therefore contains half of the film's charge. This step replaces the volume charge without approximation.

**On the solution.** The last row gives $\psi_S-\psi_B=Q_f/c_3$. Adding the rows from the bottom up gives

$$\psi_B-\psi_A=\frac{Q_f-\sigma}{c_2},\qquad \psi_A=\frac{Q_f+Q_i+\rho t_{hk}/2}{c_1}.$$

Summing and changing the sign,

$$-\psi_S=\frac{\sigma}{c_2}-Q_f\left(\frac1{c_1}+\frac1{c_2}+\frac1{c_3}\right)-\frac{Q_i}{c_1}-\frac{\rho t_{hk}}{2c_1}.$$

These are the terms of the opening formula, in order, with $\Delta=\sigma/c_2$.

**On "$Np/(\varepsilon_0k_d)$".** For $N$ dipoles per area, $\sigma d=Np$, with $p$ counted positive when it points from the GaN toward the gate. A positive $p$ raises $V_{fb}$. Here $p$ is the moment before the gap medium responds. With the dipole sheets alone, the medium adds an opposite moment per area $Np(k_d-1)/k_d$, which leaves $Np/k_d$. If $p$ already includes this response, the step is $Np/\varepsilon_0$, and a further division by $k_d$ would count the screening twice.

**On numbers.** The compiled work function of polycrystalline Ni is 5.02 eV (Tran 2019). The film is modelled as corundum with its $c$ axis along the normal, for which the compiled static dielectric constant is 11.614 (Stokey 2021). The other parameters are assumed:

- $\phi_s$ = 4.2 eV and $k_{ox}$ = 3.9;
- an interlayer with $t_i$ = 1 nm and $k_i$ = 6;
- a gap with $d$ = 0.2 nm and $k_d$ = 2;
- $N$ = 2 × 10¹⁴ cm⁻² dipoles, each with charges $\pm$0.1 $q$ a distance $d$ apart, positive end toward the gate;
- $Q_f/q$ = 2 × 10¹² cm⁻², $Q_i/q$ = 10¹² cm⁻² and $\rho/q$ = 10¹⁸ cm⁻³.

The step is $\Delta$ = 0.362 V. Solving the matrix equation for three films gives:

| $t_{hk}$ (nm) | EOT (nm) | $V_{fb}$ (V) | $V_{fb}$ with $\sigma=0$ (V) |
|---|---|---|---|
| 5 | 2.72 | 0.832 | 0.470 |
| 10 | 4.40 | 0.540 | 0.178 |
| 20 | 7.76 | -0.161 | -0.523 |

The last two columns differ by $\Delta$ in every row, and the third column agrees with the opening formula.

**On the general statement.** Let $\rho_{tot}(x)$ be any charge distribution between the gate ($x=0$) and the GaN surface ($x=L$), sheets included. With zero field beyond $L$, Gauss's law gives $\varepsilon E(x)=-\int_x^L\rho_{tot}\,dx'$. Integrating $E$ and exchanging the order of integration,

$$V_{fb}=\frac{\phi_m-\phi_s}{q}-\int_0^L S(x)\,\rho_{tot}(x)\,dx,\qquad S(x)=\int_0^x\frac{dx'}{\varepsilon(x')} .$$

Each charge is weighted by the inverse capacitance per area between it and the gate. At A, B and S the weights are $1/c_1$, $1/c_1+1/c_2$ and $1/c_1+1/c_2+1/c_3$, which form the last row of the inverse of the model's matrix. The mean of $S$ over the film is $1/(2c_1)$, which is the half found above. The three-node model thus reproduces the general statement for this stack.

**On "thickness independent".** Opposite sheets $\pm\sigma$ enter through the difference of their weights, $d/(\varepsilon_0k_d)$. The layers on either side drop out, so the step depends neither on their thickness nor on the depth of the dipole layer. The premise is that $N$, $p$ and $k_d$ are the same in all samples.

**On "intercept".** Define the effective work function as $\phi_{eff}=\phi_m+q\Delta$; in the model it is 5.38 eV. As a polynomial in the two variables $EOT$ and $EOT_{hk}$, $V_{fb}$ has the constant term $(\phi_{eff}-\phi_s)/q$, here 1.182 V. A plot against EOT alone follows one path through these variables, and its intercept depends on the path. The charges are held fixed along each series.

- *Interlayer varied, film fixed.* The plot is a straight line of slope $-Q_f/\varepsilon_{ox}$. Its intercept is
$$\frac{\phi_{eff}-\phi_s}{q}-\frac{Q_iEOT_{hk}}{\varepsilon_{ox}}-\frac{\rho t_{hk}^2}{2\varepsilon_{hk}} .$$
For the 10 nm film, interlayers of 1 nm and an assumed 3 nm extrapolate to 0.948 V.

- *Film varied, interlayer fixed.* Let $e_r=EOT-EOT_{hk}$, which is now constant. The plot is a parabola if $\rho\neq0$, and its value at $EOT=0$ is
$$\frac{\phi_{eff}-\phi_s}{q}+\frac{Q_ie_r}{\varepsilon_{ox}}-\frac{\rho\,\varepsilon_{hk}e_r^2}{2\varepsilon_{ox}^2} .$$
The parabola through the three points of the table gives 1.223 V.

With these positive charges the first intercept lies below the constant term and the second above it. If $Q_i=\rho=0$, both equal $(\phi_{eff}-\phi_s)/q$, and adding $\phi_s/q$ gives the effective work function in volts. Even then the intercept fixes the sum $\phi_m+q\Delta$, so separating the dipole step from the metal's work function requires an independent value of $\phi_m$ or of $\Delta$.